# Spin-orbit potentials: test program

```python
"""Spin-orbit ECP integrals Z^k = <A| xi_l(r) P_l D_k P_l |B>, D = r x grad, l = -iD.
Formula: radial integrals Q times angular factors Omega coupled by
Lambda^k = <S_lm|D_k|S_lm'>.  Tested: j projectors (Clebsch-Gordan), Lambda
(D applied to polynomials), monomial integrals, Bessel expansion, Q series,
selection rules, the full formula against grid quadrature with the Legendre
kernel of P_l, antisymmetry, s-s closed form, one-centre splitting, closure."""
import numpy as np
from functools import lru_cache
from math import comb, factorial, pi, sqrt, exp, log
from numpy.polynomial import legendre as Lg, polynomial as Pl
from scipy.special import gammaln, spherical_in, eval_legendre
from scipy.integrate import quad
from scipy.constants import physical_constants as pc
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan

EV = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])

def dfact(n): return 1 if n <= 0 else n * dfact(n - 2)
def legc(l): return Lg.leg2poly([0] * l + [1])

# polynomials in x,y,z on the unit sphere: {(a,b,c): coefficient}
def pmul(p, q):
    out = {}
    for e, u in p.items():
        for f, v in q.items():
            g = (e[0] + f[0], e[1] + f[1], e[2] + f[2])
            out[g] = out.get(g, 0.0) + u * v
    return out

def mono(e):
    if any(t % 2 for t in e): return 0.0
    return 4 * pi * dfact(e[0] - 1) * dfact(e[1] - 1) * dfact(e[2] - 1) / dfact(sum(e) + 1)

def sphere(p): return sum(v * mono(e) for e, v in p.items())

@lru_cache(None)
def harm(l, m):
    am = abs(m)
    nrm = sqrt((2*l + 1) / (4*pi) * factorial(l - am) / factorial(l + am)) * (sqrt(2) if m else 1)
    zp = {(0, 0, c): nrm * v for c, v in enumerate(Pl.polyder(legc(l), am)) if v != 0}
    xy = {(am - t, t, 0): comb(am, t) * (-1) ** (t // 2)
          for t in range(am + 1) if t % 2 == (1 if m < 0 else 0)}
    return pmul(zp, xy)

def apply_D(p, k):  # D_k = r_u d_v - r_v d_u, (k,u,v) cyclic
    out = {}
    u, v = (k + 1) % 3, (k + 2) % 3
    for e, c in p.items():
        for up, dn, s in ((u, v, 1), (v, u, -1)):
            if e[dn]:
                g = list(e); g[dn] -= 1; g[up] += 1; g = tuple(g)
                out[g] = out.get(g, 0.0) + s * c * e[dn]
    return out

def bcoef(l, m): return sqrt((l - m) * (l + m + 1)) / (2 if m else sqrt(2))

@lru_cache(None)
def Lam(l):  # closed formula; index l+m is C_m, l-m is S_m
    T = np.zeros((3, 2*l + 1, 2*l + 1))
    for m in range(l + 1):
        if m: T[2, l + m, l - m] = m
        if m < l:
            b = bcoef(l, m)
            T[0, l - m - 1, l + m] = b
            T[1, l + m + 1, l + m] = -b
            if m:
                T[0, l + m + 1, l - m] = -b
                T[1, l - m - 1, l - m] = -b
    return T - T.transpose(0, 2, 1)

@lru_cache(None)
def omega(lam, abc, l, u):  # vector over m
    lin = {(1, 0, 0): u[0], (0, 1, 0): u[1], (0, 0, 1): u[2]}
    power, tot = {abc: 1.0}, {}
    for c in legc(lam):
        for e, v in power.items(): tot[e] = tot.get(e, 0.0) + c * v
        power = pmul(power, lin)
    return (2*lam + 1) / (4*pi) * np.array([sphere(pmul(tot, harm(l, m))) for m in range(-l, l + 1)])

@lru_cache(None)
def Q(N, la, lb, ka, kb, p, J=50):
    def series(lam, k):
        c = [k ** lam / dfact(2*lam + 1)]
        for j in range(1, J): c.append(c[-1] * k * k / (2*j * (2*lam + 2*j + 1)))
        return np.array(c)
    j = np.arange(J)
    h = (N + la + lb + 2 * (j[:, None] + j[None, :]) + 1) / 2
    return float(series(la, ka) @ (np.exp(gammaln(h) - h * log(p)) / 2) @ series(lb, kb))

def norm(g):
    _, w, a = g
    return (2*a/pi) ** .75 * (4*a) ** (sum(w)/2) / sqrt(np.prod([dfact(2*t - 1) for t in w]))

def expand(g, l):
    A, w, a = g
    R = sqrt(sum(t*t for t in A))
    u = tuple(t / R for t in A) if R else (0., 0., 1.)
    out = []
    for abc in np.ndindex(w[0] + 1, w[1] + 1, w[2] + 1):
        abc = tuple(int(t) for t in abc)
        c = np.prod([comb(w[i], abc[i]) * (-A[i]) ** (w[i] - abc[i]) for i in range(3)])
        n = sum(abc)
        if c:
            for lam in range(l + n, max(l - n, 0) - 1, -2):
                out.append((n, lam, c * omega(lam, abc, l, u)))
    return out, 2*a*R, 4*pi * norm(g) * exp(-a*R*R)

def Z_formula(gA, gB, terms, l, logg=None):
    (eA, kA, fA), (eB, kB, fB) = expand(gA, l), expand(gB, l)
    Z = np.zeros(3)
    for nA, la, vA in eA:
        for nB, lb, vB in eB:
            ang = np.einsum('m,kmn,n->k', vA, Lam(l), vB)
            rad = sum(d * Q(n + nA + nB, la, lb, kA, kB, gA[2] + gB[2] + z) for n, z, d in terms)
            Z += fA * fB * ang * rad
            if logg is not None: logg.append((la, lb, ang, rad, fA * fB))
    return Z

def Z_ss(gA, gB, terms, l):
    A, B = np.array(gA[0]), np.array(gB[0])
    RA, RB = np.linalg.norm(A), np.linalg.norm(B)
    dP = Lg.legval(A @ B / RA / RB, Lg.legder([0] * l + [1]))
    rad = sum(d * Q(n, l, l, 2*gA[2]*RA, 2*gB[2]*RB, gA[2] + gB[2] + z) for n, z, d in terms)
    pre = 4*pi * (2*l + 1) * norm(gA) * norm(gB) * exp(-gA[2]*RA**2 - gB[2]*RB**2)
    return pre * dP * np.cross(A, B) / RA / RB * rad

# ---- brute-force grid: no harmonics, no Lambda, no Bessel functions
ct, wt = Lg.leggauss(18); ph = 2*pi * (np.arange(36) + .3) / 36
st = np.sqrt(1 - ct**2)
U = np.array([np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel(), np.repeat(ct, 36)])
wa = np.repeat(wt, 36) * 2*pi / 36
xr, wr = Lg.leggauss(70); r = 3.75 * (xr + 1); wr = 3.75 * wr
X = r[None, :, None] * U[:, None, :]
cosm = np.clip(U.T @ U, -1, 1)
crossm = [np.outer(U[(k+1) % 3], U[(k+2) % 3]) - np.outer(U[(k+2) % 3], U[(k+1) % 3]) for k in range(3)]

def on_grid(g):
    A, w, a = g
    d = [X[i] - A[i] for i in range(3)]
    f = [d[i]**w[i] * np.exp(-a*d[i]**2) for i in range(3)]
    df = [(w[i] * d[i]**max(w[i] - 1, 0) - 2*a*d[i]**(w[i] + 1)) * np.exp(-a*d[i]**2) for i in range(3)]
    G = [df[0]*f[1]*f[2], f[0]*df[1]*f[2], f[0]*f[1]*df[2]]
    D = [norm(g) * (X[(k+1) % 3]*G[(k+2) % 3] - X[(k+2) % 3]*G[(k+1) % 3]) for k in range(3)]
    return norm(g) * f[0]*f[1]*f[2], D

def rweight(terms): return wr * sum(d * r**n * np.exp(-z*r*r) for n, z, d in terms)

def Z_grid(gA, gB, terms, l):
    (a, _), (b, Db) = on_grid(gA), on_grid(gB)
    c, w = (2*l + 1) / (4*pi), rweight(terms)
    Pa = (a * wa) @ (c * Pl.polyval(cosm, legc(l)))
    dK = c * Pl.polyval(cosm, Pl.polyder(legc(l)))
    PD = [w @ ((Pa * Db[k]) @ wa) for k in range(3)]
    DP = [w @ ((((a * wa) @ (dK * crossm[k])) * b) @ wa) for k in range(3)]
    return np.array(PD), np.array(DP)

# ---- tests of the single steps
for e in [(0, 0, 0), (2, 4, 0), (2, 2, 6), (1, 2, 1), (0, 8, 2)]:
    assert abs(mono(e) - wa @ (U[0]**e[0] * U[1]**e[1] * U[2]**e[2])) < 1e-12
for l in range(1, 6):
    ms = range(-l, l + 1)
    S = np.array([[sphere(pmul(harm(l, m), harm(l, n))) for n in ms] for m in ms])
    assert abs(S - np.eye(2*l + 1)).max() < 1e-11
    for k in range(3):
        M = np.array([[sphere(pmul(harm(l, m), apply_D(harm(l, n), k))) for n in ms] for m in ms])
        assert abs(M - Lam(l)[k]).max() < 1e-11
half = Rational(1, 2)
for l in (1, 2, 3):
    Y = np.zeros((2*l + 1, 2*l + 1), complex); Y[l, l] = 1  # column m: Y_lm in real basis
    for m in range(1, l + 1):
        Y[l+m, l+m], Y[l-m, l+m] = (-1)**m / sqrt(2), 1j * (-1)**m / sqrt(2)
        Y[l+m, l-m], Y[l-m, l-m] = 1 / sqrt(2), -1j / sqrt(2)
    ls = sum(np.kron(-1j * Lam(l)[k], PAULI[k] / 2) for k in range(3)); I = np.eye(4*l + 2)
    for j, F in ((l + half, ((l+1)*I + 2*ls) / (2*l+1)), (l - half, (l*I - 2*ls) / (2*l+1))):
        P = np.zeros_like(F)
        for t in range(int(2*j) + 1):
            mj = -j + t
            v = sum(float(clebsch_gordan(l, half, j, mj - s, s, mj)) * np.kron(Y[:, l + int(mj - s)], np.eye(2)[i])
                    for i, s in enumerate((half, -half)) if abs(mj - s) <= l)
            P += np.outer(v, v.conj())
        assert abs(P - F).max() < 1e-12
for x, c in ((0.7, .3), (5., -.8)):
    assert abs(sum((2*t+1) * spherical_in(t, x) * eval_legendre(t, c) for t in range(40)) - exp(x*c)) < 1e-11
for N, la, lb, ka, kb, p in ((0, 1, 1, 1.9, 2.2, 1.5), (3, 0, 3, 2.5, 1.0, 1.4), (6, 5, 2, 1.2, 2.6, 2.0)):
    ref = quad(lambda s: s**N * exp(-p*s*s) * spherical_in(la, ka*s) * spherical_in(lb, kb*s),
               0, 12, epsabs=1e-13, epsrel=1e-13, limit=200)[0]
    assert abs(Q(N, la, lb, ka, kb, p) / ref - 1) < 1e-10
u0 = (0.36, 0.48, 0.8)
for l in (1, 2, 3):
    for abc in ((0, 0, 0), (0, 1, 0), (1, 0, 1), (0, 0, 2)):
        n = sum(abc)
        for lam in range(l + n + 3):
            if lam > l + n or lam < l - n or (lam + l + n) % 2:
                assert abs(omega(lam, abc, l, u0)).max() < 1e-11

# ---- full formula against the grid
A1, B1, O = (1.1, -0.7, 1.6), (-0.4, 1.9, 0.8), (0., 0., 0.)
tt = ((0, 1.3, .2), (1, .9, -.5), (2, .8, .7))
pairs = [((A1, (0,0,0), .45), (B1, (0,0,0), .35)), ((A1, (1,0,0), .5), (B1, (0,0,1), .3)),
         ((A1, (1,1,0), .4), (B1, (0,0,2), .5)), ((O, (0,1,1), .6), (B1, (1,0,0), .4))]
worst, big = 0., 0.
for gA, gB in pairs:
    for l in (1, 2, 3):
        Z = Z_formula(gA, gB, tt, l); PD, DP = Z_grid(gA, gB, tt, l)
        worst = max(worst, abs(Z - PD).max(), abs(Z - DP).max()); big = max(big, abs(Z).max())
        assert abs(Z + Z_formula(gB, gA, tt, l)).max() < 1e-12
assert worst < 1e-10 and big > 1e-3
for l in (1, 2, 3):
    assert abs(Z_ss(*pairs[0], tt, l) - Z_formula(*pairs[0], tt, l)).max() < 1e-13
    col = ((tuple(-1.3*t for t in A1)), (0, 0, 0), .35)
    assert abs(Z_formula(pairs[0][0], col, tt, l)).max() < 1e-13
print(f"test set: largest |Z| {big:.4e} Ha, largest formula-grid gap {worst:.1e} Ha")

# ---- worked example
dV = {1: (0.40, 1.0), 2: (0.10, 0.8)}
xi = {l: ((2, z, 2*d / (2*l + 1)),) for l, (d, z) in dV.items()}
aC, aL, Rang, gam = 0.25, 0.30, 1.65, np.radians(95.)
R = Rang / BOHR
A, B = (R, 0., 0.), (float(R*np.cos(gam)), float(R*np.sin(gam)), 0.)
sA, sB, pzA = (A, (0,0,0), aL), (B, (0,0,0), aL), (A, (0,0,1), aL)
pC = [(O, w, aC) for w in ((1,0,0), (0,1,0), (0,0,1))]
def vec(v): return "(" + ", ".join(f"{(t if abs(t) > 1e-14 else 0.0):+.6e}" for t in v) + ")"
print(f"1 Ha = {EV:.6f} eV, 1 bohr = {BOHR:.6f} A")
print("l=1 b_0 = %.6f; l=2 b_0, b_1 = %.6f, %.6f" % (bcoef(1, 0), bcoef(2, 0), bcoef(2, 1)))
for l in dV:
    print(f"l={l}: DeltaV d = {dV[l][0]:.2f} Ha, zeta = {dV[l][1]:.2f} bohr^-2, xi d = {xi[l][0][2]:.6f} Ha")
print(f"exponents: p on C {aC} bohr^-2, ligands {aL} bohr^-2; angle 95 deg")
print(f"R = {Rang} A = {R:.6f} bohr; k = 2 alpha R = {2*aL*R:.6f} bohr^-1")
print(f"cos gamma = {np.cos(gam):.6f}, sin gamma = {np.sin(gam):.6f}, exp(-alpha R^2) = {exp(-aL*R*R):.6e}")
print(f"norms: s ligand {norm(sA):.6f}, p ligand {norm(pzA):.6f}, p on C {norm(pC[0]):.6f} (a.u.)")

Zp = np.array([[Z_formula(a, b, xi[1], 1) for b in pC] for a in pC])
lev = np.linalg.eigvalsh(sum(-.5j * np.kron(Zp[:, :, k], PAULI[k]) for k in range(3)))
mean = (quad(lambda s: s**4 * exp(-2*aC*s*s) * dV[1][0] * exp(-dV[1][1]*s*s), 0, 20)[0]
        / quad(lambda s: s**4 * exp(-2*aC*s*s), 0, 20)[0])
assert abs(lev - mean * np.array([-2, -2, 1, 1, 1, 1]) / 3).max() < 1e-10
print(f"one centre: Z^z(px,py) = {Zp[0,1,2]:.6e} Ha = <xi_1>")
print(f"  p1/2 {lev[0]:.6e} Ha = {lev[0]*EV:.5f} eV; p3/2 {lev[5]:.6e} Ha = {lev[5]*EV:.5f} eV")
print(f"  splitting {lev[5]-lev[0]:.6e} Ha = {(lev[5]-lev[0])*EV:.5f} eV; <DeltaV_1> {mean:.6e} Ha")

def report(name, gA, gB):
    tot = np.zeros(3)
    print(name)
    for l in (1, 2):
        rec = []
        Z = Z_formula(gA, gB, xi[l], l, rec)
        assert abs(Z - Z_grid(gA, gB, xi[l], l)[0]).max() < 1e-11
        for la, lb, ang, rad, pre in rec:
            if abs(ang).max() > 1e-13 and rad > 0:
                print(f"  l={l} lam={la},{lb}: ang {vec(ang)}, d*Q {rad:.6e}")
        print(f"  l={l}: prefactor {rec[0][4]:.6e}, Z = {vec(Z)} Ha")
        tot += Z
    H = -.5j * np.einsum('k,kab->ab', tot, PAULI) + 0
    print(f"  total Z = {vec(tot)} Ha")
    for nm, h in (("up,up", H[0, 0]), ("up,down", H[0, 1])):
        print(f"  W({nm}) = {h.real:+.5e} {h.imag:+.5e}i Ha = {h.real*EV:+.5e} {h.imag*EV:+.5e}i eV")
report("two centres px(C), s(B):", pC[0], sB)
report("three centres s(A), s(B):", sA, sB)
for l in (1, 2):
    assert abs(Z_ss(sA, sB, xi[l], l) - Z_grid(sA, sB, xi[l], l)[1]).max() < 1e-11
    print(f"  P_{l}'(cos gamma) = {Pl.polyval(np.cos(gam), Pl.polyder(legc(l))):.6f}, "
          f"Q^2_{l}{l} = {Q(2, l, l, 2*aL*R, 2*aL*R, 2*aL + dV[l][1]):.6e}, p = {2*aL + dV[l][1]:.2f}")
report("three centres pz(A), s(B):", pzA, sB)

# closure: the same xi_1 in every l channel gives the local integral
fa, (fb, Db) = on_grid(sA)[0], on_grid(sB)
local = np.array([rweight(xi[1]) @ ((fa * Db[k]) @ wa) for k in range(3)])
part = np.cumsum([Z_ss(sA, sB, xi[1], l) for l in range(1, 21)], axis=0)
assert abs(part[-1] - local).max() < 1e-12
print("closure, z component with xi_1 in all channels (Ha):")
print("  L=1,2,3,4,6: " + ", ".join(f"{part[L-1,2]:.8e}" for L in (1, 2, 3, 4, 6)))
print(f"  L=20: {part[-1,2]:.8e}; local integral {local[2]:.8e}")
print("ALL CHECKS PASSED")
```

It prints:

```
test set: largest |Z| 1.4603e-02 Ha, largest formula-grid gap 1.2e-16 Ha
1 Ha = 27.211386 eV, 1 bohr = 0.529177 A
l=1 b_0 = 1.000000; l=2 b_0, b_1 = 1.732051, 1.000000
l=1: DeltaV d = 0.40 Ha, zeta = 1.00 bohr^-2, xi d = 0.266667 Ha
l=2: DeltaV d = 0.10 Ha, zeta = 0.80 bohr^-2, xi d = 0.040000 Ha
exponents: p on C 0.25 bohr^-2, ligands 0.3 bohr^-2; angle 95 deg
R = 1.65 A = 3.118048 bohr; k = 2 alpha R = 1.870829 bohr^-1
cos gamma = -0.087156, sin gamma = 0.996195, exp(-alpha R^2) = 5.411374e-02
norms: s ligand 0.288902, p ligand 0.316477, p on C 0.251979 (a.u.)
one centre: Z^z(px,py) = 1.710667e-02 Ha = <xi_1>
  p1/2 -1.710667e-02 Ha = -0.46550 eV; p3/2 8.553337e-03 Ha = 0.23275 eV
  splitting 2.566001e-02 Ha = 0.69824 eV; <DeltaV_1> 2.566001e-02 Ha
two centres px(C), s(B):
  l=1 lam=0,1: ang (+0.000000e+00, +0.000000e+00, +7.927466e-02), d*Q 6.498674e-02
  l=1: prefactor 6.220759e-01, Z = (+0.000000e+00, +0.000000e+00, +3.204812e-03) Ha
  l=2: prefactor 6.220759e-01, Z = (+0.000000e+00, +0.000000e+00, +0.000000e+00) Ha
  total Z = (+0.000000e+00, +0.000000e+00, +3.204812e-03) Ha
  W(up,up) = +0.00000e+00 -1.60241e-03i Ha = +0.00000e+00 -4.36037e-02i eV
  W(up,down) = +0.00000e+00 +0.00000e+00i Ha = +0.00000e+00 +0.00000e+00i eV
three centres s(A), s(B):
  l=1 lam=1,1: ang (+0.000000e+00, +0.000000e+00, +2.378240e-01), d*Q 7.148365e-02
  l=1: prefactor 3.859552e-02, Z = (+0.000000e+00, +0.000000e+00, +6.561441e-04) Ha
  l=2 lam=2,2: ang (+0.000000e+00, +0.000000e+00, -1.036386e-01), d*Q 4.343752e-03
  l=2: prefactor 3.859552e-02, Z = (+0.000000e+00, +0.000000e+00, -1.737495e-05) Ha
  total Z = (+0.000000e+00, +0.000000e+00, +6.387691e-04) Ha
  W(up,up) = +0.00000e+00 -3.19385e-04i Ha = +0.00000e+00 -8.69090e-03i eV
  W(up,down) = +0.00000e+00 +0.00000e+00i Ha = +0.00000e+00 +0.00000e+00i eV
  P_1'(cos gamma) = 1.000000, Q^2_11 = 2.680637e-01, p = 1.60
  P_2'(cos gamma) = -0.261467, Q^2_22 = 1.085938e-01, p = 1.40
three centres pz(A), s(B):
  l=1 lam=2,1: ang (+7.927466e-02, +6.935634e-03, +0.000000e+00), d*Q 5.063697e-02
  l=1 lam=0,1: ang (-7.927466e-02, -6.935634e-03, +0.000000e+00), d*Q 1.652658e-01
  l=1: prefactor 4.227927e-02, Z = (-3.841986e-04, -3.361302e-05, +0.000000e+00) Ha
  l=2 lam=3,2: ang (-2.072772e-02, -1.813441e-03, +0.000000e+00), d*Q 3.408204e-03
  l=2 lam=1,2: ang (+2.072772e-02, +1.813441e-03, +0.000000e+00), d*Q 1.501737e-02
  l=2: prefactor 4.227927e-02, Z = (+1.017373e-05, +8.900858e-07, +0.000000e+00) Ha
  total Z = (-3.740249e-04, -3.272294e-05, +0.000000e+00) Ha
  W(up,up) = +0.00000e+00 +0.00000e+00i Ha = +0.00000e+00 +0.00000e+00i eV
  W(up,down) = +1.63615e-05 +1.87012e-04i Ha = +4.45218e-04 +5.08887e-03i eV
closure, z component with xi_1 in all channels (Ha):
  L=1,2,3,4,6: 6.56144087e-04, 5.95626471e-04, 5.23910771e-04, 5.28837700e-04, 5.30289630e-04
  L=20: 5.30277157e-04; local integral 5.30277157e-04
ALL CHECKS PASSED
```
